# Psi and Delta for 2 nm of oxide on silicon: verification in Python

```python
"""Ellipsometry of a thin oxide film on silicon.

Result under test: rho = r_p/r_s = tan(psi) exp(i Delta), where for each
polarization r = (r01 + r12 X)/(1 + r01 r12 X), X = exp(-2 i beta),
beta = 2 pi d n1 cos(theta1)/lambda. For a thin film on a lossless
substrate Delta shifts linearly with thickness d and psi quadratically.

Symbols: 0 = air, 1 = film, 2 = substrate; theta = angle of incidence;
time factor exp(+i omega t), absorbing index n - i k; r_p = -r_s at
normal incidence. Lengths in nm, angles in degrees when printed.
"""
import numpy as np
from scipy.integrate import solve_ivp

WAVELENGTH = 632.8
THETA = np.radians(70.0)
N_FILM = 1.457
N_SI = 3.87
D_FILM = 2.0
K_SI = 0.02


def cosine(n, theta):
    return np.sqrt(1 - (np.sin(theta) / n) ** 2 + 0j)


def admittance(n, theta, pol):
    c = cosine(n, theta)
    return n * c if pol == "s" else c / n


def interface(na, nb, theta, pol):
    ya, yb = admittance(na, theta, pol), admittance(nb, theta, pol)
    return (ya - yb) / (ya + yb)


def film_phase(d, n1, theta):
    return 2 * np.pi * d * n1 * cosine(n1, theta) / WAVELENGTH


def film_r(d, theta, pol, n1=N_FILM, n2=N_SI):
    r01 = interface(1.0, n1, theta, pol)
    r12 = interface(n1, n2, theta, pol)
    x = np.exp(-2j * film_phase(d, n1, theta))
    return (r01 + r12 * x) / (1 + r01 * r12 * x)


def bare_rho(theta, n2=N_SI):
    return interface(1.0, n2, theta, "p") / interface(1.0, n2, theta, "s")


def film_rho(d, theta, n2=N_SI):
    return film_r(d, theta, "p", n2=n2) / film_r(d, theta, "s", n2=n2)


def psi_delta(rho):
    return np.degrees(np.arctan(abs(rho))), np.degrees(np.angle(rho)) % 360


def linear_shift(d, theta):
    """First-order change of Delta in radians for real indices."""
    e1, e2 = N_FILM**2, N_SI**2
    c, s2 = np.cos(theta), np.sin(theta) ** 2
    top = e2 * (e2 - e1) * (e1 - 1)
    bottom = e1 * (e2 - 1) * (e2 * c**2 - s2)
    return -4 * np.pi * d / WAVELENGTH * c * s2 * top / bottom


def maxwell_r(d, theta, pol, n1, n2):
    """Reflection coefficient by integrating the field equations.

    u is tangential E (s) or H (p); v is u' (s) or u'/epsilon (p).
    Depth is measured in units of wavelength/(2 pi).
    """
    s2 = np.sin(theta) ** 2
    e1, e2 = n1**2, n2**2
    kz2 = np.sqrt(e2 - s2 + 0j)

    def slope(x, y):
        u, v = y
        if pol == "s":
            return np.array([v, -(e1 - s2) * u])
        return np.array([e1 * v, -(1 - s2 / e1) * u])

    v_end = -1j * kz2 if pol == "s" else -1j * kz2 / e2
    start = np.array([1.0 + 0j, v_end])
    depth = 2 * np.pi * d / WAVELENGTH
    sol = solve_ivp(slope, (depth, 0.0), start, method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert sol.success
    u, v = sol.y[:, -1]
    w = 1j * v / np.cos(theta)
    return (u - w) / (u + w)


# Film formula against integration of Maxwell's equations
largest_gap = 0.0
for angle in (30.0, 70.0, 80.0):
    for thickness in (2.0, 120.0):
        for n2 in (N_SI, N_SI - 1j * K_SI):
            for pol in "ps":
                t = np.radians(angle)
                a = film_r(thickness, t, pol, n2=n2)
                b = maxwell_r(thickness, t, pol, N_FILM, n2)
                largest_gap = max(largest_gap, abs(a - b))
assert largest_gap < 1e-8

# Bare surface: integrate through a slab made of the substrate itself
for n2 in (N_SI, N_SI - 1j * K_SI):
    for pol in "ps":
        a = interface(1.0, n2, THETA, pol)
        b = maxwell_r(50.0, THETA, pol, n2, n2)
        assert abs(a - b) < 1e-8

# Linear formula against the slope at small thickness, both sides of
# the Brewster angle; the sign of the shift must reverse there
brewster = np.arctan(N_SI)
assert abs(interface(1.0, N_SI, brewster, "p")) < 1e-12
for angle in (40.0, 60.0, 70.0, 80.0, 85.0):
    t = np.radians(angle)
    tiny = 0.01
    shift = np.angle(film_rho(tiny, t) / bare_rho(t))
    assert abs(shift / linear_shift(tiny, t) - 1) < 1e-3
    assert (shift < 0) == (t < brewster)


# Halving the thickness: psi change falls 4-fold, Delta error 8-fold
def psi_change(d):
    return psi_delta(film_rho(d, THETA))[0] - psi_delta(bare_rho(THETA))[0]


def linear_error(d):
    exact = np.angle(film_rho(d, THETA) / bare_rho(THETA))
    return exact - linear_shift(d, THETA)


psi_ratio = psi_change(0.5) / psi_change(0.25)
error_ratio = linear_error(0.5) / linear_error(0.25)
assert abs(psi_ratio - 4) < 0.1
assert abs(error_ratio - 8) < 0.3

# Worked example
rho0, rho = bare_rho(THETA), film_rho(D_FILM, THETA)
psi0, delta0 = psi_delta(rho0)
psi, delta = psi_delta(rho)
assert abs(delta0 - 180) < 1e-9
assert abs(delta - delta0) > 10 * abs(psi - psi0)
beta = film_phase(D_FILM, N_FILM, THETA).real
x_factor = np.exp(-2j * beta)

print(f"wavelength {WAVELENGTH} nm, angle {np.degrees(THETA):.1f} deg")
print(f"indices: film {N_FILM}, silicon {N_SI}; film {D_FILM} nm")
print(f"Brewster angle of silicon: {np.degrees(brewster):.3f} deg")
print(f"cos theta0: {np.cos(THETA):.6f}")
print(f"cos theta1 (film): {cosine(N_FILM, THETA).real:.6f}")
print(f"cos theta2 (silicon): {cosine(N_SI, THETA).real:.6f}")
for pol in "ps":
    r02 = interface(1.0, N_SI, THETA, pol).real
    r01 = interface(1.0, N_FILM, THETA, pol).real
    r12 = interface(N_FILM, N_SI, THETA, pol).real
    r = film_r(D_FILM, THETA, pol)
    turn = np.degrees(np.angle(r / r02))
    print(f"{pol}: bare r02 = {r02:.6f}")
    print(f"{pol}: r01 = {r01:.6f}, r12 = {r12:.6f}")
    print(f"{pol}: with film r = {r.real:.6f} {r.imag:+.6f} i")
    print(f"{pol}: |r| = {abs(r):.6f}, phase shift {turn:.3f} deg")
print(f"film phase beta: {beta:.6f} rad")
print(f"X = {x_factor.real:.6f} {x_factor.imag:+.6f} i")
print(f"bare rho: {rho0.real:.6f}")
print(f"film rho: {rho.real:.6f} {rho.imag:+.6f} i")
print(f"film |rho|: {abs(rho):.6f}")
print(f"bare: psi = {psi0:.3f} deg, Delta = {delta0:.3f} deg")
print(f"film: psi = {psi:.3f} deg, Delta = {delta:.3f} deg")
print(f"change of psi: {psi - psi0:+.4f} deg")
print(f"change of Delta: {delta - delta0:+.4f} deg")
lin = linear_shift(D_FILM, THETA)
print(f"linear estimate of Delta change: {lin:.5f} rad")
print(f"the same in degrees: {np.degrees(lin):.4f} deg")
print(f"linear slope: {np.degrees(lin) / D_FILM:.4f} deg/nm")
print(f"true minus linear: {np.degrees(linear_error(D_FILM)):+.4f} deg")
for d in (1.0, 2.0, 4.0):
    p, q = psi_delta(film_rho(d, THETA))
    print(f"d = {d} nm: change of psi {p - psi0:+.4f} deg, "
          f"of Delta {q - delta0:+.4f} deg")
print(f"psi change ratio, 0.5 to 0.25 nm: {psi_ratio:.3f}")
print(f"linear error ratio, 0.5 to 0.25 nm: {error_ratio:.3f}")
n_abs = N_SI - 1j * K_SI
pa0, da0 = psi_delta(bare_rho(THETA, n_abs))
pa, da = psi_delta(film_rho(D_FILM, THETA, n_abs))
print(f"k = {K_SI}, bare: psi {pa0:.3f} deg, Delta {da0:.3f} deg")
print(f"k = {K_SI}, film: psi {pa:.3f} deg, Delta {da:.3f} deg")
print(f"k = {K_SI}: change of psi {pa - pa0:+.4f} deg, "
      f"of Delta {da - da0:+.4f} deg")
print(f"largest gap, formula vs Maxwell integration: {largest_gap:.1e}")
print("tests ok")
```

Running it gives:

```
wavelength 632.8 nm, angle 70.0 deg
indices: film 1.457, silicon 3.87; film 2.0 nm
Brewster angle of silicon: 75.512 deg
cos theta0: 0.342020
cos theta1 (film): 0.764224
cos theta2 (silicon): 0.970073
p: bare r02 = 0.154138
p: r01 = -0.210607, r12 = 0.353277
p: with film r = 0.153691 -0.017418 i
p: |r| = 0.154675, phase shift -6.466 deg
s: bare r02 = -0.833006
s: r01 = -0.530029, r12 = -0.542501
s: with film r = -0.832879 +0.010407 i
s: |r| = 0.832944, phase shift -0.716 deg
film phase beta: 0.022112 rad
X = 0.999022 -0.044209 i
bare rho: -0.185038
film rho: -0.184762 +0.018605 i
film |rho|: 0.185697
bare: psi = 10.483 deg, Delta = 180.000 deg
film: psi = 10.520 deg, Delta = 174.250 deg
change of psi: +0.0365 deg
change of Delta: -5.7501 deg
linear estimate of Delta change: -0.10057 rad
the same in degrees: -5.7621 deg
linear slope: -2.8811 deg/nm
true minus linear: +0.0120 deg
d = 1.0 nm: change of psi +0.0091 deg, of Delta -2.8795 deg
d = 2.0 nm: change of psi +0.0365 deg, of Delta -5.7501 deg
d = 4.0 nm: change of psi +0.1450 deg, of Delta -11.4291 deg
psi change ratio, 0.5 to 0.25 nm: 4.000
linear error ratio, 0.5 to 0.25 nm: 7.998
k = 0.02, bare: psi 10.485 deg, Delta 179.179 deg
k = 0.02, film: psi 10.531 deg, Delta 173.435 deg
k = 0.02: change of psi +0.0462 deg, of Delta -5.7442 deg
largest gap, formula vs Maxwell integration: 1.1e-12
tests ok
```
